**Surface-roughness mobility of a silicon inversion layer**

The program evaluates \(1/\tau=\pi m(eF\Delta\Lambda)^2/\hbar^3\) and \(\mu=e\tau/m\), where \(m\) is the in-plane mass, \(F\) the density-averaged normal field, \(\Delta\) the rms height and \(\Lambda\) the length in the correlation \(\Delta^2e^{-r^2/\Lambda^2}\). For the stated inputs the unscreened long-wavelength mobility is 384 cm²/Vs. Assertions compare the roughness spectra with quadrature, the limiting rate with an explicit sum over box states, and the wall force with a Hartree calculation. Wave propagation over 24 random surfaces must reproduce the predicted momentum decay within 10%; the printed ratio is 1.006, with a statistical error of about 2%. Further assertions test the angular factor, the electrostatic interaction, the static electron response and two ingredients of the acoustic-phonon estimate. At the example's Fermi wave number the zero-temperature mobility rises to 672 cm²/Vs without screening and to about 2200 cm²/Vs with it. The output therefore shows that 384 cm²/Vs is a limiting value, not a prediction for a real channel at 1 MV/cm.

## Check in Python

```python
"""
Surface-roughness mobility of a silicon inversion layer.
Result under test, without screening and for k*Lambda -> 0:
    1/tau = pi m (e F Delta Lambda)^2 / hbar^3,   mobility = e tau / m
m: in-plane mass; F: density-averaged normal field; Delta: rms height;
Lambda: length in the height autocorrelation Delta^2 exp(-r^2/Lambda^2).
Working units are eV, nm and fs unless a name or comment says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import fft2, ifft2
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, ive, j0

# Inputs; the material parameters are rough typical values.
mass, mass_z = 0.19, 0.916
field, height, corr = 0.1, 0.3, 1.5       # V/nm, nm, nm
eps_si, eps_ox = 11.7, 3.9
n_dep, valleys, temperature = 0.01, 2, 300.0   # nm^-2, count, K
barrier, mass_ox = 3.1, 0.5               # eV, free-electron masses
deformation, density, sound = 12.0, 2330.0, 9000.0  # eV, kg/m3, m/s
nonparabolicity = 0.5                     # 1/eV

hbar = sc.hbar / sc.e * 1e15              # eV fs
h2 = sc.hbar**2 / sc.m_e / sc.e * 1e18    # hbar^2/m0 in eV nm^2
charge = sc.e / sc.epsilon_0 * 1e9        # e/epsilon0 in V nm
kt = sc.k * temperature / sc.e            # eV


def mobility_from_tau(tau_fs):
    return sc.e * tau_fs * 1e-15 / (mass * sc.m_e) * 1e4


# Main estimate in SI units.
m_si = mass * sc.m_e
force_si = sc.e * field * 1e9
rate_si = np.pi * m_si * (force_si * height * corr * 1e-18)**2 / sc.hbar**3
tau = 1e15 / rate_si
mu = mobility_from_tau(tau)
assert abs(mu - 380) < 10

# Roughness spectra from their definition as two-dimensional transforms.


def spectrum_gauss(q):
    return np.pi * corr**2 * np.exp(-(q * corr)**2 / 4)


def spectrum_exp(q):
    return np.pi * corr**2 / (1 + (q * corr)**2 / 2)**1.5


def transform(correlation, q):
    return quad(lambda r: 2 * np.pi * r * correlation(r) * j0(q * r),
                0, 50, limit=400)[0]


def corr_gauss(r):
    return np.exp(-(r / corr)**2)


def corr_exp(r):
    return np.exp(-np.sqrt(2) * r / corr)


for q_test in (0.0, 0.8):
    assert np.isclose(transform(corr_gauss, q_test),
                      spectrum_gauss(q_test), rtol=1e-6)
    assert np.isclose(transform(corr_exp, q_test),
                      spectrum_exp(q_test), rtol=1e-6)
area_wide = transform(lambda r: np.exp(-r**2 / (2 * corr**2)), 0.0)
mu_wide = mu * spectrum_gauss(0.0) / area_wide

# Limiting rate from an explicit sum over plane waves in a large box.
box = 20000.0
dk = 2 * np.pi / box
k_small = 0.05 / corr
index = np.arange(-140, 141)
bx, by = np.meshgrid(index * dk, index * dk, indexing="ij")
b2 = bx**2 + by**2
shell = np.abs(b2 / k_small**2 - 1) < 0.2
window = 0.4 * h2 * k_small**2 / (2 * mass)
q_box = np.sqrt((bx[shell] - k_small)**2 + by[shell]**2)
loss = 1 - bx[shell] / np.sqrt(b2[shell])
sum_rate = (2 * np.pi / hbar * (field * height)**2 / box**2
            * np.sum(spectrum_gauss(q_box) * loss) / window)
box_ratio = sum_rate * tau
assert abs(box_ratio - 1) < 0.03  # finite shell and lattice of states

# Electron density that gives the stated average field.
n_s = 2 * (field * eps_si / charge - n_dep)
dos = valleys * mass / (np.pi * h2)
fermi = n_s / dos
k_f = np.sqrt(2 * np.pi * n_s / valleys)
assert np.isclose(h2 * k_f**2 / (2 * mass), fermi)

# Self-consistent Hartree solution for the lowest subband.
step = 0.02
z = step * np.arange(1, 1251)


def levels(potential, normal_mass, count=1):
    hop = h2 / (2 * normal_mass * step**2)
    return eigh_tridiagonal(2 * hop + potential,
                            -hop * np.ones(len(potential) - 1),
                            select="i", select_range=(0, count - 1))


prob = z**2 * np.exp(-z / 0.4)
prob /= np.sum(prob) * step
for iteration in range(400):
    inside = step * (np.cumsum(prob) - prob / 2)
    local = charge / eps_si * (n_dep + n_s * (1 - inside))
    surface_field = charge / eps_si * (n_dep + n_s)
    pot = step * (np.cumsum(local) - local / 2 + surface_field / 2)
    energy, vector = levels(pot, mass_z)
    new_prob = vector[:, 0]**2 / step
    change = np.max(np.abs(new_prob - prob))
    prob = 0.6 * prob + 0.4 * new_prob
    if change < 1e-9:
        break
assert change < 1e-8
e_wall = [levels(pot[n:], mass_z)[0][0] for n in (0, 1, 2)]
wall_slope = (-3 * e_wall[0] + 4 * e_wall[1] - e_wall[2]) / (2 * step)
psi = vector[:, 0] / np.sqrt(step)
psi_slope = (4 * psi[0] - psi[1]) / (2 * step)
wall_formula = h2 / (2 * mass_z) * psi_slope**2
assert abs(wall_slope / field - 1) < 0.01
assert abs(wall_formula / field - 1) < 0.01
shift_nodes = int(round(height / step))
big_shift = levels(pot[shift_nodes:], mass_z)[0][0] - e_wall[0]
mean_depth = np.sum(z * prob) * step

# Finite wavelength: Bessel result against angular quadrature.


def angular_factor(k):
    x = (k * corr)**2 / 2
    return ive(0, x) - ive(1, x)


theta = (np.arange(80) + 0.5) * np.pi / 80
q_theta = 2 * k_f * np.sin(theta / 2)
weight = 1 - np.cos(theta)
gauss_theta = spectrum_gauss(q_theta) / spectrum_gauss(0.0)
factor = angular_factor(k_f)
assert np.isclose(np.mean(weight * gauss_theta), factor, rtol=1e-8)
assert abs(angular_factor(1e-4) - 1) < 1e-6
factor_exp = np.mean(weight * spectrum_exp(q_theta) / spectrum_exp(0.0))
mu_finite, mu_exp = mu / factor, mu / factor_exp

# Thermal average of the finite-wavelength relaxation time.
energies = (np.arange(20000) + 0.5) * 1.2 / 20000
chemical = kt * np.log(np.expm1(n_s / (dos * kt)))
occupation = expit((chemical - energies) / kt)
thermal_weight = energies * occupation * (1 - occupation)
k_energy = np.sqrt(2 * mass * energies / h2)
mu_thermal = mu * (np.sum(thermal_weight / angular_factor(k_energy))
                   / np.sum(thermal_weight))

# Wave propagation over random surfaces, without using the golden rule.
rng = np.random.default_rng(17)
points, spacing = 160, 0.8
side = points * spacing
coordinate = np.fft.fftfreq(points) * side
rx, ry = np.meshgrid(coordinate, coordinate, indexing="ij")
kernel = np.exp(-2 * (rx**2 + ry**2) / corr**2)
kernel /= np.sqrt(np.sum(kernel**2))
kernel_k = fft2(kernel)
waves = 2 * np.pi * np.fft.fftfreq(points, spacing)
kx, ky = np.meshgrid(waves, waves, indexing="ij")
time_step, steps, surfaces = 1.0, 120, 24
kinetic = np.exp(-1j * h2 * (kx**2 + ky**2) / (2 * mass)
                 * time_step / hbar)
k_start = 12 * 2 * np.pi / side
height_test = 0.15
momentum = np.zeros(steps)
for surface in range(surfaces):
    noise = rng.standard_normal((points, points))
    rough = height_test * ifft2(fft2(noise) * kernel_k).real
    kick = np.exp(-1j * field * rough * time_step / hbar)
    wave = np.exp(1j * k_start * rx)
    for n in range(steps):
        wave_k = fft2(wave * kick) * kinetic
        power = wave_k.real**2 + wave_k.imag**2
        along = power.sum(axis=1)
        momentum[n] += np.dot(waves, along) / along.sum() / k_start
        wave = ifft2(wave_k)
momentum /= surfaces
times = time_step * np.arange(1, steps + 1)
late = times >= 40
rate_wave = -np.polyfit(times[late], np.log(momentum[late]), 1)[0]
rate_wave_formula = ((height_test / height)**2 / tau
                     * angular_factor(k_start))
# Tolerance covers the finite number of surfaces and higher-order scattering.
assert abs(rate_wave / rate_wave_formula - 1) < 0.10

# Static screening, including layer thickness and oxide image charge.
zc, pc = z[:500], prob[:500]
distance = np.abs(zc[:, None] - zc[None, :])
image_distance = zc[:, None] + zc[None, :]
image = (eps_si - eps_ox) / (eps_si + eps_ox)


def form_factor(q):
    coupling = np.exp(-q * distance) + image * np.exp(-q * image_distance)
    return step**2 * pc @ coupling @ pc


# Independent solution of Poisson's equation across the interface.
q_poisson = 0.6
node = np.arange(-1250, 1251)
eps_right = np.where(node >= 0, eps_si, eps_ox)
eps_left = np.where(node > 0, eps_si, eps_ox)
bands = np.zeros((3, len(node)))
bands[1] = ((eps_left + eps_right) / step**2
            + q_poisson**2 * (eps_left + eps_right) / 2)
bands[0, 1:] = -eps_right[:-1] / step**2
bands[2, :-1] = -eps_left[1:] / step**2
source = np.zeros(len(node))
source[1251:] = prob
response = solve_banded((1, 1), bands, source)
poisson_energy = np.sum(source * response) * step
assert np.isclose(poisson_energy,
                  form_factor(q_poisson) / (2 * eps_si * q_poisson),
                  rtol=0.005)

# Static response below twice the Fermi wave number, by a direct sum.
dk_response = 0.004
grid = (np.arange(-600, 600) + 0.5) * dk_response
px, py = np.meshgrid(grid, grid, indexing="ij")
q_response, t_response = 1.2, 0.02
low = (px - q_response / 2)**2 + py**2
high = (px + q_response / 2)**2 + py**2
difference = expit((1 - low) / t_response) - expit((1 - high) / t_response)
response_ratio = (np.sum(difference / (2 * px * q_response))
                  * dk_response**2 / np.pi)
assert abs(response_ratio - 1) < 0.02

dielectric = np.array([1 + charge * dos * form_factor(q)
                       / (2 * eps_si * q) for q in q_theta])
factor_screened = np.mean(weight * gauss_theta / dielectric**2)
mu_screened = mu / factor_screened
assert mu_screened > mu_finite > mu

# Acoustic phonons: equipartition and the layer overlap are checked.
overlap = np.sum(prob**2) * step
qz = np.linspace(-40, 40, 1601)
amplitude = np.exp(1j * qz[:, None] * zc[None, :]) @ pc * step
overlap_fourier = np.sum(np.abs(amplitude)**2) * (qz[1] - qz[0]) / (2 * np.pi)
assert np.isclose(overlap, overlap_fourier, rtol=0.01)
phonon_energy = hbar * sound * 1e-6 * 2 * k_f
half_ratio = phonon_energy / (2 * kt)
assert abs(half_ratio / np.tanh(half_ratio) - 1) < 0.03
rate_phonon = (m_si * (deformation * sc.e)**2 * sc.k * temperature
               * overlap * 1e9 / (sc.hbar**3 * density * sound**2))
mu_phonon = mobility_from_tau(1e15 / rate_phonon)
mu_with_phonon = 1 / (1 / mu + 1 / mu_phonon)

# Thermal occupation of higher subbands in the fixed Hartree potential.
ladder = levels(pot, mass_z, 5)[0]
ladder_other = levels(pot, mass, 5)[0]
dos_other = 4 * np.sqrt(mass * mass_z) / (np.pi * h2)


def populations(level):
    first = dos * kt * np.logaddexp(0, (level - ladder) / kt)
    second = dos_other * kt * np.logaddexp(0, (level - ladder_other) / kt)
    return first, second


level = brentq(lambda e: sum(np.sum(p) for p in populations(e)) - n_s,
               ladder[0] - 1, ladder[0] + 1)
lowest_share = populations(level)[0][0] / n_s

# Oxide field and tunnelling exponent through a thick triangular barrier.
oxide_field = charge / eps_ox * (n_dep + n_s)
exit_depth = barrier / oxide_field
tunnel = 2 * quad(lambda x: np.sqrt(max(0.0, 2 * mass_ox / h2
                                      * (barrier - oxide_field * x))),
                  0, exit_depth)[0]

print(f"In-plane mass: {mass:.2f} m0; normal mass: {mass_z:.3f} m0")
print(f"Average normal field: {field*10:.2f} MV/cm")
print(f"Roughness height: {height:.2f} nm; correlation length: {corr:.2f} nm")
print(f"Force eF: {field:.3f} eV/nm; rms energy shift: {field*height*1e3:.1f} meV")
print(f"Spectrum at q=0: {height**2*spectrum_gauss(0):.4f} nm^4")
print(f"Limiting scattering rate: {rate_si:.3e} 1/s")
print(f"Limiting relaxation time: {tau:.2f} fs")
print(f"MAIN limiting mobility: {mu:.1f} cm2/Vs = {mu*1e-4:.5f} m2/Vs")
print(f"Mobility if correlation is exp(-r^2/(2 Lambda^2)): {mu_wide:.1f} cm2/Vs")
print(f"Explicit box-sum rate / limiting rate: {box_ratio:.4f}")
print(f"Relative permittivities Si, oxide: {eps_si:.1f}, {eps_ox:.1f}")
print(f"Rough depletion density: {n_dep*1e14:.2e} cm^-2")
print(f"Electron density: {n_s*1e14:.3e} cm^-2")
print(f"Fermi energy at T=0: {fermi*1e3:.1f} meV; kF: {k_f:.3f} 1/nm")
print(f"kF Lambda: {k_f*corr:.3f}; 2 kF Lambda: {2*k_f*corr:.3f}")
print(f"Hartree energy slope on moving wall: {wall_slope:.5f} eV/nm")
print(f"Slope from wavefunction at wall: {wall_formula:.5f} eV/nm")
print(f"Mean electron depth: {mean_depth:.3f} nm")
print(f"Frozen-potential shift for full height: {big_shift*1e3:.2f} meV")
print(f"Full shift / linear shift: {big_shift/(field*height):.4f}")
print(f"Gaussian angular factor at kF: {factor:.4f}")
print(f"Finite-wavelength mobility, T=0: {mu_finite:.1f} cm2/Vs")
print(f"Finite-wavelength mobility, {temperature:.0f} K: {mu_thermal:.1f} cm2/Vs")
print(f"Exponential-correlation angular factor: {factor_exp:.4f}")
print(f"Exponential-correlation mobility, T=0: {mu_exp:.1f} cm2/Vs")
print(f"Wave test: height {height_test:.2f} nm, k {k_start:.3f} 1/nm")
print(f"Wave test: {surfaces} surfaces, side {side:.0f} nm")
print(f"Wave-test momentum decay: {rate_wave*1e3:.3f} 1/ps")
print(f"Wave-test predicted decay: {rate_wave_formula*1e3:.3f} 1/ps")
print(f"Wave-test measured / predicted: {rate_wave/rate_wave_formula:.4f}")
print(f"Dielectric factor at q near 2kF: {dielectric[-1]:.3f}")
print(f"Screened angular factor, T=0: {factor_screened:.4f}")
print(f"Screened finite-wavelength mobility, T=0: {mu_screened:.0f} cm2/Vs")
print(f"Static response / density of states: {response_ratio:.4f}")
print(f"Rough acoustic deformation potential: {deformation:.1f} eV")
print(f"Rough density: {density:.0f} kg/m3; sound speed: {sound:.0f} m/s")
print(f"Layer overlap integral: {overlap:.3f} 1/nm")
print(f"Acoustic-phonon mobility at 300 K: {mu_phonon:.0f} cm2/Vs")
print(f"Limiting roughness plus acoustic phonons: {mu_with_phonon:.1f} cm2/Vs")
print(f"Thermal energy at 300 K: {kt*1e3:.2f} meV")
print(f"Lowest-subband share at 300 K, fixed potential: {100*lowest_share:.1f} percent")
print(f"Level broadening hbar/tau: {hbar/tau*1e3:.2f} meV")
print(f"kF times mean free path, limiting rate: {2*fermi*tau/hbar:.2f}")
print(f"Rough nonparabolicity: {nonparabolicity:.2f} 1/eV")
print(f"Fractional mass rise at Fermi energy, without confinement energy: {2*nonparabolicity*fermi:.3f}")
print(f"Surface field in silicon: {surface_field*10:.2f} MV/cm")
print(f"Oxide field: {oxide_field*10:.2f} MV/cm")
print(f"Rough oxide barrier: {barrier:.1f} eV; oxide mass: {mass_ox:.2f} m0")
print(f"Tunnelling path from the silicon band edge: {exit_depth:.2f} nm; exponent: {tunnel:.1f}")
print("verified")
```

Output:

```
In-plane mass: 0.19 m0; normal mass: 0.916 m0
Average normal field: 1.00 MV/cm
Roughness height: 0.30 nm; correlation length: 1.50 nm
Force eF: 0.100 eV/nm; rms energy shift: 30.0 meV
Spectrum at q=0: 0.6362 nm^4
Limiting scattering rate: 2.410e+13 1/s
Limiting relaxation time: 41.49 fs
MAIN limiting mobility: 384.1 cm2/Vs = 0.03841 m2/Vs
Mobility if correlation is exp(-r^2/(2 Lambda^2)): 192.1 cm2/Vs
Explicit box-sum rate / limiting rate: 0.9988
Relative permittivities Si, oxide: 11.7, 3.9
Rough depletion density: 1.00e+12 cm^-2
Electron density: 1.093e+13 cm^-2
Fermi energy at T=0: 68.9 meV; kF: 0.586 1/nm
kF Lambda: 0.879; 2 kF Lambda: 1.758
Hartree energy slope on moving wall: 0.10000 eV/nm
Slope from wavefunction at wall: 0.10018 eV/nm
Mean electron depth: 1.287 nm
Frozen-potential shift for full height: 24.47 meV
Full shift / linear shift: 0.8158
Gaussian angular factor at kF: 0.5714
Finite-wavelength mobility, T=0: 672.2 cm2/Vs
Finite-wavelength mobility, 300 K: 861.7 cm2/Vs
Exponential-correlation angular factor: 0.3423
Exponential-correlation mobility, T=0: 1122.2 cm2/Vs
Wave test: height 0.15 nm, k 0.589 1/nm
Wave test: 24 surfaces, side 128 nm
Wave-test momentum decay: 3.443 1/ps
Wave-test predicted decay: 3.423 1/ps
Wave-test measured / predicted: 1.0058
Dielectric factor at q near 2kF: 1.583
Screened angular factor, T=0: 0.1731
Screened finite-wavelength mobility, T=0: 2219 cm2/Vs
Static response / density of states: 1.0000
Rough acoustic deformation potential: 12.0 eV
Rough density: 2330 kg/m3; sound speed: 9000 m/s
Layer overlap integral: 0.475 1/nm
Acoustic-phonon mobility at 300 K: 1627 cm2/Vs
Limiting roughness plus acoustic phonons: 310.7 cm2/Vs
Thermal energy at 300 K: 25.85 meV
Lowest-subband share at 300 K, fixed potential: 52.0 percent
Level broadening hbar/tau: 15.86 meV
kF times mean free path, limiting rate: 8.68
Rough nonparabolicity: 0.50 1/eV
Fractional mass rise at Fermi energy, without confinement energy: 0.069
Surface field in silicon: 1.85 MV/cm
Oxide field: 5.54 MV/cm
Rough oxide barrier: 3.1 eV; oxide mass: 0.50 m0
Tunnelling path from the silicon band edge: 5.60 nm; exponent: 47.6
verified
```
